# Interface potential steps under normalized filters and double box averaging: verification in Python

```python
"""
Result under test.
(A) A localized neutral plane-averaged charge n(z) makes a step
    U(+inf)-U(-inf) = -K * integral(z n dz) in the electron potential energy U,
    and convolution with any normalized filter leaves that step unchanged.
(B) For a contact of two crystals with periods a (left) and b (right), box
    averages of lengths a and b together remove both bulk oscillations; the
    plateau difference is the difference of the bulk mean potentials.
Symbols: z in nm, n in e/nm^3, U in eV, U'' = K n, K = e/epsilon_0 in V nm.
The contact is a model of Gaussian charge planes with rough Al/GaAs(001) periods.
"""
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline

K = const.e / const.epsilon_0 * 1e9          # V nm
HARTREE = const.physical_constants["Hartree energy in eV"][0]


def gauss(z, width):
    return np.exp(-0.5 * (z / width) ** 2) / (width * np.sqrt(2 * np.pi))


def trapezoid(y, x):
    return float(np.sum(0.5 * (y[1:] + y[:-1]) * np.diff(x)))


def show(label, value, unit, fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


# ---------- (A) localized charge and arbitrary normalized filters ----------
# each entry: areal charge (e/nm^2), centre (nm), width (nm)
local_charge = [(0.30, -0.10, 0.05), (-0.20, 0.05, 0.08), (-0.10, 0.25, 0.12)]


def local_density(z, charges):
    return sum(q * gauss(z - c, s) for q, c, s in charges)


z_loc = np.linspace(-3, 3, 3001)
local_potential = CubicSpline(
    z_loc, K * local_density(z_loc, local_charge)).antiderivative(2)
step_integrated = float(local_potential(3.0) - local_potential(-3.0))
step_moment = -K * sum(q * c for q, c, s in local_charge)
assert abs(step_integrated - step_moment) < 1e-6

u = (np.arange(2000) + 0.5) / 2000
equal = np.full(u.size, 1 / u.size)
filters = {
    "off-centre box 0.3 to 1.1 nm": (0.3 + 0.8 * u, equal),
    "one-sided exponential, 0.5 nm": (-0.5 * np.log(1 - u), equal),
    "partly negative filter": (np.concatenate([0.2 * (u - 0.5), u - 0.5]),
                               np.concatenate([1.5 * equal, -0.5 * equal])),
}
z_wide = np.linspace(-3, 12, 1501)


def filtered_dipole(charges, nodes, weights):
    total = np.zeros_like(z_wide)
    for start in range(0, nodes.size, 500):
        t = nodes[start:start + 500]
        w = weights[start:start + 500]
        total += local_density(z_wide[:, None] - t[None, :], charges) @ w
    return trapezoid(z_wide * total, z_wide)


print("LOCALIZED CHARGE")
show("K = e/epsilon_0", K, "V nm")
show("step by integrating the density twice", step_integrated, "eV")
show("step from the dipole formula", step_moment, "eV")
for name, (nodes, weights) in filters.items():
    step_f = -K * filtered_dipole(local_charge, nodes, weights)
    assert abs(step_f - step_integrated) < 1e-5
    show("step after " + name, step_f, "eV")

# extra net charge: the dipole must now move by charge times filter centre
extra = 0.05
charged = local_charge + [(extra, 0.0, 0.08)]
box_nodes, box_weights = filters["off-centre box 0.3 to 1.1 nm"]
shift = (filtered_dipole(charged, box_nodes, box_weights)
         - sum(q * c for q, c, s in charged))
assert abs(shift - extra * 0.7) < 1e-6
show("dipole shift by that box if net charge is 0.05 e/nm^2", shift, "e/nm")

# Lorentzian filter: no first moment, limit reached slowly
gamma, far = 0.1, 10.0
u_fine = (np.arange(200000) + 0.5) / 200000
t_lor = gamma * np.tan(np.pi * (u_fine - 0.5))


def lorentz_average(z):
    return float(np.mean(local_potential(np.clip(z - t_lor, -3, 3))))


def lorentz_shortfall(z):
    return 1 - (lorentz_average(z) - lorentz_average(-z)) / step_integrated


assert abs(lorentz_shortfall(far) - 2 * gamma / (np.pi * far)) < 2e-4
assert abs(lorentz_shortfall(1000.0)) < 3e-4
show("Lorentzian (0.1 nm) shortfall between -10 and 10 nm",
     100 * lorentz_shortfall(far), "%", ".3f")

# ---------- (B) contact of two crystals ----------
a, b, area = 0.20, 0.28, 0.16
ion_w, el_w_left, el_w_right = 0.03, 0.07, 0.08
transfer, half_gap, transfer_w = 0.30, 0.10, 0.08
planes = [(-half_gap - j * a, 3 / area, el_w_left) for j in range(25)]
for j in range(18):
    planes.append((half_gap + j * b, 5 / area, el_w_right))
    planes.append((half_gap + b / 2 + j * b, 3 / area, el_w_right))

z = np.linspace(-6, 6, 6001)
density = transfer * (gauss(z + half_gap, transfer_w)
                      - gauss(z - half_gap, transfer_w))
for centre, sigma, el_w in planes:
    density += sigma * (gauss(z - centre, ion_w) - gauss(z - centre, el_w))

spline = CubicSpline(z, density)
integrals = [spline] + [spline.antiderivative(k) for k in range(1, 5)]


def smooth(x, boxes, order):
    """Box-averaged density (order 0) or U/K (order 2)."""
    if not boxes:
        return integrals[order](x)
    half = boxes[0] / 2
    return (smooth(x + half, boxes[1:], order + 1)
            - smooth(x - half, boxes[1:], order + 1)) / boxes[0]


def potential(x, boxes=()):
    return K * smooth(x, list(boxes), 2)


# direct two-dimensional quadrature of the two box averages
gl_x, gl_w = np.polynomial.legendre.leggauss(60)


def two_box_quadrature(func, x):
    t = 0.5 * a * gl_x[:, None] + 0.5 * b * gl_x[None, :]
    return float(np.sum(0.25 * np.outer(gl_w, gl_w) * func(x - t)))


for point in (-2.5, 0.07, 2.5):
    assert abs(two_box_quadrature(potential, point)
               - potential(point, (a, b))) < 1e-5

common = 1.4                                  # 7 a = 5 b
assert abs(7 * a - common) < 1e-12 and abs(5 * b - common) < 1e-12
right = 2.5 + common * (np.arange(1400) / 1400 - 0.5)
left = -right

print("CONTACT MODEL")
show("left period a", a, "nm", ".2f")
show("right period b", b, "nm", ".2f")
show("cell area", area, "nm^2", ".2f")
show("ion plane width", ion_w, "nm", ".2f")
show("electron plane width, left", el_w_left, "nm", ".2f")
show("electron plane width, right", el_w_right, "nm", ".2f")
show("transferred charge", transfer, "e/nm^2", ".2f")
show("transfer distance", 2 * half_gap, "nm", ".2f")
for name, boxes in (("no box", ()), ("box a", (a,)), ("box b", (b,)),
                    ("both boxes", (a, b))):
    rip_l = np.ptp(potential(left, boxes))
    rip_r = np.ptp(potential(right, boxes))
    print(f"peak-to-peak ripple, {name}: left {rip_l:.4f} eV, "
          f"right {rip_r:.4f} eV")
    assert (rip_l < 1e-5) == (a in boxes)
    assert (rip_r < 1e-5) == (b in boxes)

plateau_left = float(np.mean(potential(left, (a, b))))
plateau_right = float(np.mean(potential(right, (a, b))))
step = plateau_right - plateau_left
mean_left = K / 2 * (3 / area) * (ion_w**2 - el_w_left**2) / a
mean_right = K / 2 * (8 / area) * (ion_w**2 - el_w_right**2) / b
dipole_part = K * transfer * 2 * half_gap
step_formula = dipole_part + mean_right - mean_left
assert abs(step - step_formula) < 1e-5
show("left plateau", plateau_left, "eV")
show("right plateau", plateau_right, "eV")
show("step between plateaus", step, "eV")
show("same step", step / HARTREE, "hartree", ".5f")
show("transfer-dipole part by formula", dipole_part, "eV")
show("quadrupole part by formula", mean_right - mean_left, "eV")
show("sum of the two parts", step_formula, "eV")

single = float(potential(2.5, (common,)) - potential(-2.5, (common,)))
assert abs(single - step) < 1e-5
show("step with one 1.4 nm box instead", single, "eV")

z_mid = np.linspace(-2.5, 2.5, 5001)
n_bar = smooth(z_mid, [a, b], 0)
net = trapezoid(n_bar, z_mid)
step_from_charge = -K * trapezoid(z_mid * n_bar, z_mid)
assert abs(net) < 1e-6 and abs(step_from_charge - step) < 1e-4
show("step from dipole of filtered charge", step_from_charge, "eV")

raw = []
for cut in 2.5 + b * np.arange(140) / 140:
    x = np.linspace(-2.4, cut, 5001)
    raw.append(-K * trapezoid(x * spline(x), x))
assert max(raw) - min(raw) > 5
print(f"raw dipole 'step' as right cutoff moves one period: "
      f"{min(raw):.1f} to {max(raw):.1f} eV")


# ---------- wrong box length ----------
def first_harmonic(centre, period, boxes):
    x = centre + period * np.arange(400) / 400
    return abs(2 * np.mean(potential(x, boxes)
                           * np.exp(-2j * np.pi * x / period)))


raw_right = first_harmonic(2.5, b, ())
one_box = first_harmonic(2.5, b, (a,))
assert abs(one_box - raw_right * abs(np.sinc(a / b))) < 1e-5
wrong_right = first_harmonic(2.5, b, (a, 1.01 * b))
assert abs(wrong_right
           - raw_right * abs(np.sinc(a / b) * np.sinc(1.01))) < 1e-5
raw_left = first_harmonic(-2.5, a, ())
wrong_left = first_harmonic(-2.5, a, (1.01 * a, b))
assert abs(wrong_left
           - raw_left * abs(np.sinc(b / a) * np.sinc(1.01))) < 1e-5
show("right first-harmonic amplitude, no box", raw_right, "eV")
show("first-harmonic factor left by box a on the right", one_box / raw_right, "")
show("right first-harmonic amplitude, both boxes, b 1% too long",
     1e3 * wrong_right, "meV")
show("left first-harmonic amplitude, both boxes, a 1% too long",
     1e3 * wrong_left, "meV")

# ---------- size of neglected effects, rough n-type GaAs values ----------
donors_cm3, eps_r, bending, mass, temp = 1e17, 13.0, 0.7, 0.067, 300.0
curvature = K * donors_cm3 * 1e-21 / eps_r            # V/nm^2
field = np.sqrt(2 * curvature * bending)              # V/nm
depletion = 2 * bending / field
curv_shift = curvature * (a**2 + b**2) / 24
quad_shift = two_box_quadrature(lambda x: 0.5 * x**2, 0.0)
assert abs(quad_shift * curvature / curv_shift - 1) < 1e-9
image = np.sqrt(K * field / (4 * np.pi * eps_r))
e00 = const.hbar / 2 * np.sqrt(
    donors_cm3 * 1e6 / (mass * const.m_e * eps_r * const.epsilon_0))
n_c = 2 * (mass * const.m_e * const.k * temp
           / (2 * np.pi * const.hbar**2)) ** 1.5 * 1e-6
decay = 0.3
tail_factor = np.prod([np.sinh(L / (2 * decay)) / (L / (2 * decay))
                       for L in (a, b)])
tail_numeric = two_box_quadrature(lambda x: np.exp(-x / decay), 1.0)
assert abs(tail_numeric / np.exp(-1.0 / decay) / tail_factor - 1) < 1e-9

print("NEGLECTED EFFECTS")
print(f"inputs: donors {donors_cm3:.0e} cm^-3, permittivity {eps_r:.0f}, "
      f"bending {bending} V, mass {mass} m_e, T {temp:.0f} K")
show("depletion width", depletion, "nm", ".1f")
show("interface field", field * 10, "MV/cm", ".3f")
show("band bending over first 2.5 nm",
     1e3 * (field * 2.5 - curvature * 2.5**2 / 2), "meV", ".1f")
show("plateau shift from depletion curvature", curv_shift, "eV", ".1e")
show("image-force lowering", 1e3 * image, "meV", ".1f")
show("tunnelling energy E00", 1e3 * e00, "meV", ".2f")
show("thermal energy kT", 1e3 * const.k * temp / const.e, "meV", ".2f")
show("donors / conduction-band density of states", donors_cm3 / n_c, "", ".2f")
show("assumed decay length of interface charge", decay, "nm", ".1f")
show("tail enlargement by both boxes", tail_factor, "")
for distance in (1.0, 2.5):
    missing = K * transfer * decay * np.exp(-distance / decay) * tail_factor
    show(f"step still missing {distance} nm from contact",
         1e3 * missing, "meV", ".2f")

print("all tests passed")
```

Running it gives:

```
LOCALIZED CHARGE
K = e/epsilon_0: 18.0951 V nm
step by integrating the density twice: 1.1762 eV
step from the dipole formula: 1.1762 eV
step after off-centre box 0.3 to 1.1 nm: 1.1762 eV
step after one-sided exponential, 0.5 nm: 1.1762 eV
step after partly negative filter: 1.1762 eV
dipole shift by that box if net charge is 0.05 e/nm^2: 0.0350 e/nm
Lorentzian (0.1 nm) shortfall between -10 and 10 nm: 0.637 %
CONTACT MODEL
left period a: 0.20 nm
right period b: 0.28 nm
cell area: 0.16 nm^2
ion plane width: 0.03 nm
electron plane width, left: 0.07 nm
electron plane width, right: 0.08 nm
transferred charge: 0.30 e/nm^2
transfer distance: 0.20 nm
peak-to-peak ripple, no box: left 3.8112 eV, right 4.8810 eV
peak-to-peak ripple, box a: left 0.0000 eV, right 1.4261 eV
peak-to-peak ripple, box b: left 0.8205 eV, right 0.0000 eV
peak-to-peak ripple, both boxes: left 0.0000 eV, right 0.0000 eV
left plateau: -3.3928 eV
right plateau: -7.8003 eV
step between plateaus: -4.4075 eV
same step: -0.16197 hartree
transfer-dipole part by formula: 1.0857 eV
quadrupole part by formula: -5.4932 eV
sum of the two parts: -4.4075 eV
step with one 1.4 nm box instead: -4.4075 eV
step from dipole of filtered charge: -4.4075 eV
raw dipole 'step' as right cutoff moves one period: -249.0 to 227.7 eV
right first-harmonic amplitude, no box: 1.9175 eV
first-harmonic factor left by box a on the right: 0.3484
right first-harmonic amplitude, both boxes, b 1% too long: 6.6134 meV
left first-harmonic amplitude, both boxes, a 1% too long: 4.0641 meV
NEGLECTED EFFECTS
inputs: donors 1e+17 cm^-3, permittivity 13, bending 0.7 V, mass 0.067 m_e, T 300 K
depletion width: 100.3 nm
interface field: 0.140 MV/cm
band bending over first 2.5 nm: 34.5 meV
plateau shift from depletion curvature: 6.9e-07 eV
image-force lowering: 39.3 meV
tunnelling energy E00: 6.29 meV
thermal energy kT: 25.85 meV
donors / conduction-band density of states: 0.23
assumed decay length of interface charge: 0.3 nm
tail enlargement by both boxes: 1.0560
step still missing 1.0 nm from contact: 61.35 meV
step still missing 2.5 nm from contact: 0.41 meV
all tests passed
```
